Dilatation of a misfitting inclusion: independent of shape inside, zero outside

## First half: derivation from a potential and a solid angle

**The result.** A quantum dot, or any other inclusion, fills a region D of an infinite elastic solid. Cut free, it would expand by the same small strain ε₀ in every direction. Dot and matrix are isotropic and have the same elastic constants. If u is the displacement from the unstrained matrix, then

div u = A inside D,  div u = 0 outside D,

A = 3Kε₀/(λ + 2μ) = ε₀(1 + ν)/(1 − ν).

Here K is the bulk modulus, μ the shear modulus, λ = K − 2μ/3, and ν is Poisson's ratio. The shape of D does not appear. A sphere, a flat box and a ring all have the same relative volume change at every interior point, and none of them changes the volume of any piece of matrix outside.

The word dilatation has two meanings inside the dot. The total dilatation e = div u is measured from the matrix lattice and equals A. The elastic dilatation is measured from the stress-free dot, whose own dilatation is 3ε₀, and equals

A − 3ε₀ = ε₀[(1 + ν) − 3(1 − ν)]/(1 − ν) = −2ε₀(1 − 2ν)/(1 − ν).

It sets the pressure and the hydrostatic shift of the band gap. Since A and 3ε₀ are both independent of shape, so is their difference. Outside the dot the two meanings coincide.

**The model.** Strains are small, so that ε_ij = ½(∂_i u_j + ∂_j u_i) and stress is linear in strain. Repeated indices are summed. Let χ = 1 in D and χ = 0 outside. Stress arises from the strain in excess of the stress-free strain ε₀δ_ij χ. Hooke's law for this excess gives

σ_ij = λδ_ij(e − 3ε₀χ) + 2μ(ε_ij − ε₀δ_ij χ).

The terms with ε₀ add up to −(3λ + 2μ)ε₀δ_ij χ, and 3λ + 2μ = 3K, so

σ_ij = λeδ_ij + 2με_ij − 3Kε₀χδ_ij.

Tensile stress is positive. A dot too large for its hole has ε₀ > 0, and if it were held at zero strain it would carry the compressive stress −3Kε₀.

D is bounded, and its surface is smooth except possibly at edges and corners. The bond is coherent: u is continuous across the surface. Equilibrium requires ∂_j σ_ij = 0 on each side and a continuous traction σ_ij n_j across the surface, where n is the normal pointing out of D. No load acts at infinity, and u → 0 there. At edges the strain may diverge, but more weakly than the inverse distance from the edge; a narrow tube around an edge then contributes nothing to the surface integrals below.

**A trial displacement.** Take the gradient of a potential,

u_i = ∂_i φ,  φ(x) = −(A/4π) ∫_D dV′/r,  r = |x − x′|,

with A for the moment an unknown constant. This is the potential of a uniform charge in D, and the plan is to see whether its field can meet the elastic conditions.

Because r depends on x − x′ alone, ∂_i(1/r) = −∂′_i(1/r), where the prime denotes a derivative with respect to x′. The divergence theorem then turns the volume integral into a surface integral:

u_i = (A/4π) ∫_D ∂′_i(1/r) dV′ = (A/4π) ∮ n_i dS′/r.

If x lies inside D, a small sphere of radius ρ about x is first cut out. Its surface term is of order ρ²/ρ = ρ and vanishes with ρ. The surface integral of 1/r is continuous even when x crosses the surface, so the trial displacement is continuous, as coherence requires. Far away the volume form gives |u| ≈ |A|V/(4πr²), with V the volume of D, so u also decays.

For x off the surface a second derivative may be taken under the integral. With ∂_j(1/r) = (x′ − x)_j/r³,

ε_ij = ∂_i∂_j φ = A S_ij,

S_ij(x) = (1/4π) ∮ n_i (x′ − x)_j dS′/r³.

The strain equals ∂_i u_j itself, because the second derivatives of φ commute. For the same reason S_ij is symmetric and the displacement contains no local rotation.

**The trace is a solid angle.** Setting i = j and summing gives

e = A S_ii = (A/4π) ∮ n·(x′ − x) dS′/r³.

The integrand is the element of solid angle under which dS′ is seen from x, positive where the surface is seen from within and negative where it is seen from without. Its integral follows from the fact that the field (x′ − x)/r³, as a function of x′, has zero divergence except at x′ = x:

∂′_i[(x′ − x)_i/r³] = 3/r³ − 3r²/r⁵ = 0.

If x is outside D, the field is regular throughout D and the flux through the surface is zero. If x is inside, the flux through the surface equals the flux through a small sphere about x, which is (1/ρ²)(4πρ²) = 4π. Hence

e = A inside,  e = 0 outside.

Neither convexity nor simple connection was used. For a ring-shaped dot the point in the middle of the hole is outside D, and the dilatation there is zero.

**Equilibrium on each side.** On either side of the surface e is constant, so ∂_i e = 0. Also ∇²u_i = ∂_i∇²φ = ∂_i e = 0. For a gradient displacement ε_ij = ∂_j u_i, and therefore

∂_j σ_ij = λ∂_i e + 2μ∇²u_i = 0.

The misfit term has dropped out because χ is constant on each side. The trial field thus satisfies equilibrium for any A, and what fixes A is the traction at the interface.

**Traction at the interface.** Let square brackets denote the inside value minus the outside value at a smooth point of the surface. Since u is continuous, its derivatives along the surface are continuous too, and only the derivative along n can jump. Therefore

[∂_i u_j] = n_i a_j

for some vector a. Here ∂_i u_j is symmetric, so n_i a_j = n_j a_i. Multiplying by n_i and summing gives a_j = (a·n)n_j. The trace of the jump is a·n, and the solid angle has shown this to be A. Hence

[ε_ij] = A n_i n_j.

The jump in traction is

[σ_ij n_j] = λA n_i + 2μA n_i − 3Kε₀ n_i = [(λ + 2μ)A − 3Kε₀] n_i.

It vanishes everywhere on the surface if

A = 3Kε₀/(λ + 2μ).

One constant is enough for the whole surface, whatever its shape. This is where equal shear moduli enter: with different μ on the two sides, the jump would contain the local strain itself, which one constant cannot in general balance. A sphere is an exception, because its interior strain is the same in every direction. A different λ outside would leave this condition unchanged, because e = 0 there; λ and K in the formula would then be those of the dot.

To express A through ν, use λ = 2μν/(1 − 2ν). Then

λ + 2μ = 2μ(1 − ν)/(1 − 2ν),  3K = 3λ + 2μ = 2μ(1 + ν)/(1 − 2ν),

and the ratio is (1 + ν)/(1 − ν). As ν → ½ the medium becomes incompressible and A → 3ε₀: the dot reaches its full stress-free volume, and the matrix makes room by shear alone. At ν = 0, A = ε₀, one third of the free dilatation.

**No other solution.** Suppose two displacements satisfy all the conditions, and let w be their difference. The misfit cancels, so w has the stress

s_ij = λδ_ij div w + μ(∂_i w_j + ∂_j w_i),

which is free of divergence on each side and has continuous traction. It must be shown that w = 0.

To avoid questions of smoothness at the surface, average w with a smooth bell-shaped weight η of small radius and unit integral:

W_i(x) = ∫ η(x − x′) w_i(x′) dV′.

As w is continuous, the derivatives of W are the averages of the derivatives of w. The divergence of the stress belonging to W is then

∫ ∂_jη(x − x′) s_ij(x′) dV′ = −∫ ∂′_jη(x − x′) s_ij(x′) dV′ = 0,

where the last step integrates by parts on each side of the surface; the two surface terms cancel because the traction is continuous. So W is smooth and obeys, in all space,

(λ + μ)∇(div W) + μ∇²W = 0.

The divergence of this equation is (λ + 2μ)∇² div W = 0. Its Laplacian is (λ + μ)∇(∇² div W) + μ∇²∇²W = 0, in which the first term is now known to vanish. Hence ∇²∇²W = 0.

Let f be a component of W, and M(r) its mean over the sphere of radius r about some point c. The divergence theorem gives

dM/dr = (1/4πr²) ∫_{ball r} ∇²f dV.

Applied to a harmonic function, this formula says that the mean over a sphere does not depend on r and equals the value at the centre. Now ∇²f is harmonic, so its integral over the ball is (4πr³/3)∇²f(c). Therefore dM/dr = (r/3)∇²f(c), and

M(r) = f(c) + (r²/6)∇²f(c).

The mean of r² over a ball of radius R is 3R²/5, so the mean of f over that ball is

f(c) + (R²/10)∇²f(c).

Since f decays, this mean tends to zero as R → ∞. Both ∇²f(c) and f(c) must then vanish. The centre c was arbitrary, so W = 0. Shrinking the radius of η gives w = 0. The trial displacement is the solution, and the first derivation is complete.

**What does depend on shape.** Only the trace of S_ij is fixed by the solid angle. Take a box with half edges a, b and h along x, y and z. Only the top and bottom faces have n_z ≠ 0, so at the centre S_zz is the fraction of the full solid angle that these two faces cover. One quarter of one face covers

∫₀^a dx ∫₀^b dy h/(x² + y² + h²)^{3/2} = ∫₀^a dx hb/[(x² + h²)√(x² + b² + h²)]
= arctan{ab/[h√(a² + b² + h²)]},

as differentiating the last expression with respect to a confirms. There are eight such quarters, and division by 4π gives

S_zz(centre) = (2/π) arctan{ab/[h√(a² + b² + h²)]}.

A cube has S_zz = 1/3. A thin plate has S_zz → 1: it keeps the in-plane lattice of the matrix and expands along its normal alone. The trace is 1 in both cases.

**Numbers for a nitride dot.** Take K = 210 GPa and μ = 128 GPa, an isotropic average of rough constants for AlN, and ε₀ = 3.0 %, a rough mean misfit of GaN in AlN. Then

λ = 210 − 85.3 = 124.7 GPa,  λ + 2μ = 380.7 GPa,  ν = 0.247,

A = 630 × 3.0 %/380.7 = 4.96 %.

The elastic dilatation is 4.96 − 9.00 = −4.04 %, and the pressure in the dot is 210 GPa × 0.0404 = 8.5 GPa. With a rough hydrostatic gap potential of −8 eV, this compression by itself raises the gap by 8 eV × 0.0404 = 0.32 eV.

For a box of 16 × 16 × 4 nm, a = b = 8 nm and h = 2 nm. The argument of the arctangent is 64/(2√132) = 2.785, so S_zz = 0.781. At the centre ε_zz = A S_zz = 3.88 % (from unrounded values), which leaves ε_xx = ε_yy = 0.54 %. At the centre of a sphere all three are A/3 = 1.65 %. The sum is A in both cases.

On the axis of the box, 5 nm above its centre, numerical integration over the surface gives ε_zz = −0.74 % and ε_xx = ε_yy = 0.37 %. The matrix there is squeezed along the axis and stretched across it, without change of volume. Zero dilatation outside therefore does not mean zero strain: the strain is A S_ij with zero trace, and the stress is the pure shear stress 2μA S_ij.

## Second half: derivation from virtual work, and the limits of the result

The dot fills D, with volume V, and χ is 1 inside and 0 outside. Its stress-free strain is ε₀ in every direction. The displacement u has strain ε_ij and dilatation e = div u, and the stress is

σ_ij = λeδ_ij + 2με_ij − 3Kε₀χδ_ij.

Displacement and traction are continuous at the surface of D, whose outward normal is n. The first half found e = Aχ and ε_ij = A S_ij, with A = 3Kε₀/(λ + 2μ) = ε₀(1 + ν)/(1 − ν) and

S_ij(x) = (1/4π) ∮ n_i (x′ − x)_j dS′/r³,  r = |x′ − x|,

whose trace is 1 inside D and 0 outside. The derivation that follows uses neither the potential nor the solid angle. It takes a solution u as given and measures its dilatation with a suitable virtual displacement.

**Virtual work.** Let v be a continuous vector field with piecewise continuous derivatives that vanishes outside some large ball. Since ∂_j σ_ij = 0 on each side of the surface, σ_ij ∂_j v_i = ∂_j(σ_ij v_i). Integrating over all space leaves surface terms. Those on the two sides of D cancel because the traction is continuous, and the outer one is zero because v is. Hence

∫ σ_ij ∂_j v_i dV = 0.

Choose v such that ∂_j v_i = ∂_i v_j. Then ε_ij ∂_j v_i = ∂_i u_j ∂_j v_i, and inserting the stress gives

∫ [λe div v + 2μ ∂_i u_j ∂_j v_i − 3Kε₀χ div v] dV = 0.

**The shear term becomes a dilatation.** Consider the vector J_j = v_i ∂_i u_j − v_j e. Its divergence is

∂_j J_j = ∂_j v_i ∂_i u_j + v_i ∂_i e − e div v − v_j ∂_j e = ∂_i u_j ∂_j v_i − e div v,

because the second and fourth terms cancel. The integral of ∂_j J_j over all space is zero if the normal component of J is continuous. At the surface of D, continuity of u allows only the jump [∂_i u_j] = n_i a_j, so that

[n_j J_j] = (v·n)(a·n) − (v·n)(a·n) = 0.

Where the derivatives of v jump, J is continuous, since it contains v but no derivative of v. So ∫ ∂_i u_j ∂_j v_i dV = ∫ e div v dV, and the balance of virtual work becomes

∫ q div v dV = 0,  q = (λ + 2μ)e − 3Kε₀χ.

**A radial probe.** Choose a point x, a small radius a and a large radius R. Let v point away from x with the magnitude

v_r = (r/4π)(1/a³ − 1/R³) for r < a,
v_r = (1/4π)(1/r² − r/R³) for a < r < R,
v_r = 0 for r > R.

It is continuous at r = a and at r = R. A radial field has the form v_i = f(r)(x′ − x)_i, and its derivative f δ_ij + (f′/r)(x′ − x)_i(x′ − x)_j is symmetric, as required. The term in 1/r² has no divergence, and a term proportional to r has three times its coefficient. Therefore

div v = 3/(4πa³) − 3/(4πR³) for r < a,  div v = −3/(4πR³) for a < r < R.

These constants are the inverse volumes of the two balls. If ⟨ ⟩ with a subscript denotes the mean over a ball about x, the balance reads

⟨q⟩_a = ⟨q⟩_R.

Now let R grow. The mean of χ is at most V/(4πR³/3), which tends to zero. The mean of e follows from the displacement on the large sphere:

|⟨e⟩_R| = |∮ u·n dS|/(4πR³/3) ≤ 3 max|u|/R → 0.

So ⟨q⟩_a = 0 for every ball, and

⟨e⟩_a = A × (fraction of the ball that lies in D).

This is the second proof. A ball within the dot has mean dilatation A, and a ball outside has none. Shrinking the ball gives the value at each point off the surface. A ball centred on a smooth part of the surface tends to A/2 as it shrinks, because half of it lies in the dot.

**Why the infinite medium matters.** In a finite body ⟨q⟩_a = ⟨q⟩_R still holds for concentric balls inside the body, but R cannot go to infinity. For a body with free surfaces take v = x in the virtual work; the outer surface term vanishes because the traction there is zero. Then ∫ σ_kk dV = 0. Since σ_kk = 3K(e − 3ε₀χ),

∫ e dV = 3ε₀V.

The infinite-medium field supplies AV. The free surface supplies the rest, (3ε₀ − A)V, spread over the whole body. In a large body its mean density is small, yet its integral does not go away.

**Energy and stacking.** The elastic energy is W = ½∫ σ_ij(ε_ij − ε₀χδ_ij) dV. The part ∫ σ_ij ε_ij dV is virtual work with v = u. Its outer surface term scales as R² × R⁻³ × R⁻² and vanishes. What remains is

W = −½ε₀ ∫_D σ_kk dV = ½ε₀ · 3K(3ε₀ − A)V.

With 3K = 2μ(1 + ν)/(1 − 2ν) and 3ε₀ − A = 2ε₀(1 − 2ν)/(1 − ν),

W = 2με₀²V(1 + ν)/(1 − ν) = 2μAε₀V.

Shape has dropped out again: in this model elasticity does not prefer a flat dot to a round one of equal volume. For the 16 × 16 × 4 nm dot, V = 1024 nm³ and W = 256 GPa × 0.0496 × 0.030 × 1024 nm³. As 1 GPa nm³ is 6.24 eV, this is about 2400 eV, or 2.4 eV/nm³.

For two separate dots the energy contains the cross term ∫ σ⁽¹⁾_ij(ε⁽²⁾_ij − ε*⁽²⁾_ij) dV, with ε* the stress-free strain. The first part again vanishes as virtual work, so

W₁₂ = −∫_{D₂} σ⁽¹⁾_ij ε*⁽²⁾_ij dV = −ε₀ ∫_{D₂} σ⁽¹⁾_kk dV = 0.

The last step holds because σ_kk = 3Ke = 0 outside the first dot. Within these assumptions buried dots do not interact elastically, and neither shifts the gap of the other through the hydrostatic strain. A preference for vertical stacking needs an ingredient that the model leaves out.

**Unequal misfit.** Add to ε₀δ_ij a misfit ε′_ij with zero trace. The stress in D gains −2με′_ij, and the virtual work becomes

(λ + 2μ) ∫ e div v dV = ∫_D (3Kε₀ div v + 2με′_ij ∂_j v_i) dV.

Let R → ∞ and take a ball that does not cut the surface of D. The new term is 2με′_ij ∮ v_i n_j dS′, where v_i = (x′ − x)_i/(4πr³) on the surface. The integral is S_ij, so

e = Aχ + [2μ/(λ + 2μ)] ε′_ij S_ij.

The dilatation now depends on shape and reaches outside. For GaN in AlN the misfit is roughly 2.5 % in the basal plane and 4.0 % along the hexagonal axis, here z. Then ε′ = (−0.5, −0.5, +1.0) %. At the centre of the box S_zz = 0.781 and S_xx = S_yy = 0.110, which gives

0.67 × (0.781 − 0.110) % = 0.45 %,

or 9 % of A. At the point 5 nm above the centre the dilatation is −0.15 %. The interaction is no longer zero. For two such boxes on a common axis with centres 10 nm apart, numerical integration of W₁₂ over both surfaces gives +128 eV. The positive sign means that, in an infinite isotropic medium, this arrangement costs energy compared with distant dots.

**A free surface.** Let the solid fill z > 0 and treat the dot as a point source at depth d, with C = AV/4π. Without the surface, u = −C∇(1/R₁), R₁ being the distance from the dot. Let Φ = 1/R₂, with R₂ the distance from the mirror point at z = −d, and add

u′ = C[−(3 − 4ν)∇Φ − 2z∇∂_zΦ + 2(3 − 4ν)ẑ∂_zΦ].

Φ is harmonic in the solid, so

div u′ = C[−2 + 2(3 − 4ν)]∂_z²Φ = 4(1 − 2ν)C∂_z²Φ,  ∇²u′ = −4C∇∂_z²Φ.

Equilibrium without misfit, divided by μ, is ∇(div u′)/(1 − 2ν) + ∇²u′ = 0, and it holds. At z = 0, 1/R₁ and Φ have equal values and equal second z-derivatives, but opposite first z-derivatives. The shear strain 2ε_xz then receives 2C∂_x∂_zΦ from u. From u′ it receives C∂_x∂_zΦ times −(3 − 4ν) − 2 through ∂_z u′_x, and times −(3 − 4ν) + 2(3 − 4ν) = 3 − 4ν through ∂_x u′_z, together −2. The sum is zero, and the same holds for y. The normal traction divided by 2μ is νe/(1 − 2ν) + ∂_z u_z. In units of C∂_z²Φ its terms are 4ν from the dilatation, −1 from u, and −(3 − 4ν) − 2 + 2(3 − 4ν) = 1 − 4ν from u′. They add to zero, so the surface is free.

The added dilatation, with Z = z + d, is

e′ = (AV/π)(1 − 2ν)(3Z²/R₂⁵ − 1/R₂³).

At the surface straight above the dot R₂ = Z = d, and e′ = 2AV(1 − 2ν)/(πd³). For d = 20 nm this is 0.20 %; at the dot centre, where R₂ = 2d, it is 0.026 %. These point-source values are somewhat too large, since the dot is nearly as wide as it is deep: spreading the source over the 16 × 16 × 4 nm box gives 0.16 % and 0.024 %. On a free surface σ_zz = 0 gives e = [2μ/(λ + 2μ)](ε_xx + ε_yy), so the surface above the dot is stretched in its plane. A larger lattice deposited there meets a reduced misfit, which favours growth above the buried dot when this strain governs nucleation.

**The real nitride dot.** The elastic constants, misfits and potential used here are rough typical values, and a dot some 16 nm wide and 4 nm high is of a realistic size. The assumption that GaN in AlN breaks most strongly, among those sized here, is equal misfit along all axes, which moves the central dilatation by 9 %. Hexagonal elasticity matters less: a Fourier solution for a purely dilational spheroid with semi-axes 8 and 2 nm, averaged numerically over directions with rough AlN constants, gives a dilatation smaller than A by about 1 % of A. This figure depends on the constants and on the shape. Another published set for AlN (C₁₃ = 99 GPa, C₃₃ = 389 GPa) gives nearly 3 %, and a thin basal plate, for which e = ε₀(1 + 2C₁₃/C₃₃), falls 4 to 7 % below A. Anisotropy also ends the zero dilatation outside: 5 nm above the centre of the box a pure dilation gives about 0.03 to 0.07 %. A dot with the softer shear modulus μ′ = 120 GPa and unchanged K would, as a thin plate held in its plane, have e = 3Kε₀/(K + 4μ′/3) = 5.11 %. This isotropic estimate does not give the direction of the change for GaN: with its hexagonal constants, roughly C₁₃ = 106 GPa and C₃₃ = 398 GPa, a purely dilational basal plate has ε₀(1 + 2C₁₃/C₃₃) = 4.60 %, below A. Piezoelectric coupling, with rough values e₃₃ = 1.5 C/m², relative permittivity 9 and C₃₃ = 370 GPa, can stiffen the axis by e₃₃²/(εC₃₃), about 8 %. A built-in field of 5 MV/cm changes the strain along the axis by roughly e₃₃E/C₃₃, about 0.2 % in magnitude, with a sign set by the direction of the field. In the free volume change (1 + ε₀)³ − 1, the terms beyond first order are about 3 % of the first-order term. The crystal also stiffens under pressure: with a typical pressure derivative dK/dp = 4, a fixed compression of 4 % takes about a tenth more pressure than a constant K gives. A dot in its matrix responds partly by expanding further, so its pressure rises by less; for a sphere the rise is about 4 %. Misfit dislocations would break coherence and are excluded. The pressure of 8.5 GPa and the hydrostatic gap shift of 0.32 eV are therefore model values for a coherent dot, good to perhaps ten or twenty per cent as far as these effects go. They do not give the energy of the emitted light. The shear strain in the dot also moves the band edges, and a built-in field of 5 MV/cm drops 2 V across a height of 4 nm, which can lower the transition energy by more than the compression raises it.

**What each derivation assumes.** Both need linear isotropic elasticity, equal shear moduli, a coherent interface and a pure dilation. They use them differently.

The potential derivation guesses the form of u and then proves it right. It yields existence, the full displacement and every strain component. The price is a separate uniqueness proof, which needs u to vanish at infinity and, in the form given here, also equal λ. The equal shear moduli enter when one number A balances the traction along the whole surface.

The virtual-work derivation guesses nothing and needs no separate uniqueness proof, since it applies to every solution. It asks less at infinity: u need only be bounded, or grow more slowly than R. In return it presupposes that a solution exists, and it gives the trace of the strain but not its components. The equal shear moduli enter when μ is taken outside an integral over all space; λ could stay inside. It also shows how the result fails: an unequal misfit adds a term linear in ε′, and a boundary stops the large ball from growing.
